# Upper bound on the local Avrami slope of KAI mixtures: a numerical check

```python
# RESULT UNDER TEST
# A mixture of KAI regions with one exponent n has unswitched fraction
#   S(t) = sum_i w_i exp(-(t/tau_i)^n),  H = -ln S.
# Its local Avrami slope m = d ln H / d ln t never exceeds n.
# w_i: charge weights (sum 1); tau_i: characteristic times;
# k_i = tau_i^-n: rates in the variable x = t^n.
# Slopes are found by numerical differentiation of the survival sum.
# The example uses rough values typical of a 10 nm HfZrO2 capacitor.
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import logsumexp


def neg_log_survival(t, w, tau, n):
    """H(t), accurate for both very small and very large H."""
    t = np.atleast_1d(np.asarray(t, dtype=float))
    h = (t[:, None] / tau) ** n
    switched = -(w * np.expm1(-h)).sum(axis=1)
    early = -np.log1p(-np.minimum(switched, 0.5))
    late = -logsumexp(-h, b=w, axis=1)
    return np.where(switched < 0.5, early, late)


def log_slope(func, t, step=1e-4):
    """Centred difference of ln func against ln t."""
    up, down = func(t * np.exp(step)), func(t * np.exp(-step))
    return (np.log(up) - np.log(down)) / (2 * step)


# ---------- random mixtures: common exponent, then unequal exponents ----------
rng = np.random.default_rng(7)
times = np.logspace(-3, 3, 121)
largest_ratio, smallest_ratio, largest_mixed = 0.0, 9.0, 0.0
for trial in range(300):
    size = rng.integers(2, 9)
    w = rng.dirichlet(np.ones(size))
    tau = 10 ** rng.uniform(-2, 2, size)
    if trial % 3 == 0:
        tau[0] = np.inf                       # a part that never switches
    n_common = rng.uniform(0.5, 4)
    m = log_slope(lambda t: neg_log_survival(t, w, tau, n_common), times)
    largest_ratio = max(largest_ratio, np.max(m / n_common))
    smallest_ratio = min(smallest_ratio, np.min(m / n_common))
    n_each = rng.uniform(0.5, 4, size)
    m = log_slope(lambda t: neg_log_survival(t, w, tau, n_each), times)
    largest_mixed = max(largest_mixed, np.max(m / n_each.max()))
assert largest_ratio <= 1 + 1e-8              # rounding of the difference only
assert largest_mixed <= 1 + 1e-8
assert smallest_ratio < 0.5                   # the mixtures are really broad

# ---------- worked example, times in us, fields in MV/cm ----------
n = 2.0
weights = np.array([0.25, 0.50, 0.25])
fields = np.array([1.7, 2.0, 2.3])
activation_field = 24.0
tau_inf = 1e-5                                # us, equal to 10 ps
taus = tau_inf * np.exp(activation_field / fields)
rates = taus ** (-n)


def H_example(t):
    return neg_log_survival(t, weights, taus, n)


def remaining_moments(x):
    """S, mean and variance of k among the still unswitched regions."""
    left = weights * np.exp(-rates * x)
    S = left.sum()
    mean = (left * rates).sum() / S
    return S, mean, (left * (rates - mean) ** 2).sum() / S


# curvature in x equals minus the variance
dx = 3e-4
Hx = [H_example((1 + j * dx) ** (1 / n))[0] for j in (-1, 0, 1)]
curvature = (Hx[0] - 2 * Hx[1] + Hx[2]) / dx ** 2
S1, mean1, var1 = remaining_moments(1.0)
assert abs(curvature + var1) < 1e-3 * var1

# exact deficit n - m from the variance integral
for t in (0.1, 1.0, 5.0):
    x = t ** n
    cuts = [c for c in (0.1, 1.0, 5.0) if c < x]
    area = quad(lambda y: y * remaining_moments(y)[2], 0, x,
                points=cuts or None, limit=200)[0]
    deficit = n - log_slope(H_example, t)[0]
    assert abs(deficit - n * area / H_example(t)[0]) < 1e-6
    if t == 1.0:
        area1, deficit1 = area, deficit

# short-time and long-time limits, and an inactive part
S0, mean0, var0 = remaining_moments(0.0)
t_short, t_long = 0.02, 150.0
short_deficit = n - log_slope(H_example, t_short)[0]
short_law = n * t_short ** n * var0 / (2 * mean0)
assert abs(short_deficit / short_law - 1) < 0.02
long_slope = log_slope(H_example, t_long)[0]
long_law = n / (1 - np.log(weights[0]) / (rates[0] * t_long ** n))
assert abs(long_slope - long_law) < 1e-6
w_dead = np.append(0.9 * weights, 0.1)
tau_dead = np.append(taus, np.inf)
assert log_slope(lambda t: neg_log_survival(t, w_dead, tau_dead, n),
                 t_long)[0] < 1e-3

# slope over the decades, minimum, and straight-line fit
table_t = np.array([0.1, 0.3, 1.0, 3.0, 10.0, 30.0, 100.0])
table_m = log_slope(H_example, table_t)
table_p = 1 - np.exp(-H_example(table_t))
dense_t = np.logspace(-2, 2, 8001)
dense_m = log_slope(H_example, dense_t)
assert dense_m.max() < n
i_min = np.argmin(dense_m)
fit_t = np.logspace(-1, 1, 21)
X, Y = np.log(fit_t), np.log(H_example(fit_t))
fit_slope = np.polyfit(X, Y, 1)[0]
a, b = np.triu_indices(len(X), 1)
secants = (Y[a] - Y[b]) / (X[a] - X[b])
pair_weight = (X[a] - X[b]) ** 2
assert abs(fit_slope - np.average(secants, weights=pair_weight)) < 1e-9
assert secants.max() <= n and fit_slope < n

# ---------- Lorentzian distribution of log10(tau), median 1 ----------
nodes = 200000
q = (np.arange(nodes) + 0.5) / nodes
half_width = 0.5
tau_lor = 10 ** np.clip(half_width * np.tan(np.pi * (q - 0.5)), -30, 30)
w_lor = np.full(nodes, 1 / nodes)
lor_t = np.array([1e-6, 1e-3, 1.0])
lor_m = log_slope(lambda t: neg_log_survival(t, w_lor, tau_lor, n), lor_t, 0.01)
assert np.all(lor_m < n)
lor_law = 1 / np.log(1 / lor_t[0])
assert abs(lor_m[0] / lor_law - 1) < 0.06     # next order is a few per cent

# ---------- saturation read from an unfinished pulse ----------
t_end = 20.0
S_end = np.exp(-H_example(t_end)[0])


def H_truncated(t):
    return -np.log((np.exp(-H_example(t)) - S_end) / (1 - S_end))


def excess_truncated(t):
    return log_slope(H_truncated, t)[0] - n


t_cross = brentq(excess_truncated, 5.0, 19.9)
m_trunc = excess_truncated(18.0) + n
assert m_trunc > n

# ---------- charging of the electrodes through a series resistor ----------
side_cm, thick_nm, eps_film, resistor = 1e-3, 10.0, 30.0, 50.0
area_m2 = (side_cm * 1e-2) ** 2
capacitance = epsilon_0 * eps_film * area_m2 / (thick_nm * 1e-9)
rc_us = resistor * capacitance * 1e6


def clock(t, i):
    """Integral of dt/tau for region i while the voltage rises."""
    barrier = activation_field / fields[i]
    value = quad(lambda s: np.exp(-barrier / np.expm1(s)), 0, t / rc_us,
                 points=[2, 5, 15], limit=300, epsabs=1e-11)[0]
    return value * rc_us / taus[i]


def H_charging(t):
    h = np.array([clock(t, i) for i in range(3)]) ** n
    return -np.log1p((weights * np.expm1(-h)).sum())


t_early = 0.02
lag_us = t_early - taus[2] * clock(t_early, 2)
m_charging = log_slope(H_charging, t_early, 0.01)
m_step = log_slope(H_example, t_early)[0]
assert m_charging > n > m_step

# ---------- one region whose field changes as it switches ----------
charge = 40.0                                 # uC/cm2, switched charge
layer_nm, eps_layer = 0.3, 30.0
field_shift = (charge * 1e-2 / (epsilon_0 * (eps_film
               + eps_layer * thick_nm / layer_nm))) * 1e-8   # MV/cm


def feedback_slope(sign):
    def tau_now(u):
        p = 1 - np.exp(-u ** n)
        return tau_inf * np.exp(activation_field / (2.0 - sign * field_shift * p))

    def time_at(u):
        return quad(tau_now, 0, u, epsabs=1e-12)[0]

    u_half = np.sqrt(np.log(2))
    numeric = n / log_slope(time_at, u_half, 1e-3)
    formula = n * time_at(u_half) / (u_half * tau_now(u_half))
    assert abs(numeric - formula) < 1e-4
    return numeric


m_opposing, m_aiding = feedback_slope(+1), feedback_slope(-1)
assert m_opposing < n < m_aiding

# ---------- finite regions: nuclei and walls confined to a strip ----------
offset = (np.arange(2000) + 0.5) / 2000       # position across unit width


def H_strip(r, density):
    def half_area(c):
        c = np.minimum(c, r)
        return c * np.sqrt(r * r - c * c) + r * r * np.arcsin(c / r)
    h = density * (half_area(offset) + half_area(1 - offset))
    return -np.log(np.mean(np.exp(-h)))


strip_m = []
for density in (1.0, 0.1):
    for r in np.logspace(-2, 1.3, 60):
        assert log_slope(lambda z: H_strip(z, density), r) <= n + 1e-6
    r_half = brentq(lambda r: H_strip(r, density) - np.log(2), 0.01, 50)
    strip_m.append(log_slope(lambda z: H_strip(z, density), r_half))
assert strip_m[1] < strip_m[0] < n

# ---------- sizes of the other neglected effects ----------
p_dense = 1 - np.exp(-H_example(dense_t))
peak_rate = np.max(np.gradient(p_dense, dense_t))            # 1/us
peak_current = charge * 1e-6 * side_cm ** 2 * peak_rate * 1e6   # A
drop_mV = peak_current * resistor * 1e3
leak_density = 1e-3                           # A/cm2, rough
leak_charge = leak_density * t_end            # uC/cm2
heat_flux = charge * 1e-6 * 2.0 * peak_rate * 1e6            # W/cm2 at 2 V
heating = heat_flux * side_cm / 1.5           # K, silicon 1.5 W/(cm K), rough
T_room, T_hot = 300.0, 358.15
taus_hot = tau_inf * np.exp(activation_field * T_room / T_hot / fields)
hot_m = log_slope(lambda t: neg_log_survival(t, weights, taus_hot, n),
                  np.logspace(-4, 2, 8001))
assert hot_m.max() < n + 1e-8
breakdown = 4.0                               # MV/cm, rough

# ---------- printed numbers ----------
print(f"random mixtures: largest m/n = {largest_ratio:.6f}")
print(f"random mixtures: smallest m/n = {smallest_ratio:.2e}")
print(f"unequal exponents: largest m/n_max = {largest_mixed:.6f}")
print(f"n = {n:.0f}, activation field = {activation_field:.0f} MV/cm, "
      f"tau_inf = {tau_inf*1e6:.0f} ps")
for wi, fi, ti, ki in zip(weights, fields, taus, rates):
    print(f"class: w = {wi:.2f}, E = {fi:.1f} MV/cm, tau = {ti:.4f} us, "
          f"k = {ki:.6f} us^-2")
print(f"t = 1 us: S = {S1:.5f}, H = {H_example(1.0)[0]:.5f}")
print(f"t = 1 us: mean k left = {mean1:.5f} us^-2, var = {var1:.5f} us^-4")
print(f"t = 1 us: variance integral = {area1:.5f}, n - m = {deficit1:.5f}")
for t, p, m in zip(table_t, table_p, table_m):
    print(f"t = {t:5.1f} us: switched = {p:.5f}, slope m = {m:.4f}")
print(f"smallest slope = {dense_m[i_min]:.4f} at t = {dense_t[i_min]:.2f} us")
print(f"line fit, 21 points, 0.1 to 10 us: slope = {fit_slope:.4f}")
print(f"t = {t_short} us: n - m = {short_deficit:.6f}, "
      f"short-time law = {short_law:.6f}")
print(f"t = {t_long:.0f} us: m = {long_slope:.5f}, long-time law = {long_law:.5f}")
print(f"Lorentzian log10 tau, half width = {half_width} decade")
for t, m in zip(lor_t, lor_m):
    print(f"  t/tau_median = {t:.0e}: m = {m:.4f}")
print(f"  early law at 1e-06: {lor_law:.4f}")
print(f"pulse end {t_end:.0f} us: unswitched = {S_end:.4f}")
print(f"false saturation: slope passes n at {t_cross:.2f} us")
print(f"false saturation: slope at 18 us = {m_trunc:.3f}")
print(f"film {thick_nm:.0f} nm, side {side_cm*1e4:.0f} um, eps_r {eps_film:.0f}, "
      f"R = {resistor:.0f} ohm")
print(f"capacitance = {capacitance*1e12:.3f} pF, RC = {rc_us*1e3:.3f} ns")
print(f"clock lag of fastest class = {lag_us*1e3:.3f} ns")
print(f"slope at 20 ns: ideal step {m_step:.4f}, with charging {m_charging:.4f}")
print(f"switched charge = {charge:.0f} uC/cm2")
print(f"interface layer {layer_nm} nm, eps_r {eps_layer:.0f}: "
      f"field shift = {field_shift:.3f} MV/cm")
print(f"one region, half switched: opposing feedback m = {m_opposing:.3f}")
print(f"one region, half switched: aiding feedback m = {m_aiding:.3f}")
print(f"strip, 1 nucleus per width^2: m at half = {strip_m[0]:.3f}")
print(f"strip, 0.1 nucleus per width^2: m at half = {strip_m[1]:.3f}")
print(f"peak current = {peak_current*1e6:.1f} uA, series drop = {drop_mV:.2f} mV")
print(f"leakage {leak_density:.0e} A/cm2 (rough): {leak_charge:.3f} uC/cm2 in 20 us")
print(f"peak heating (rough) = {heating:.3f} K")
print(f"85 C, barrier ~ 1/T: median tau = {taus_hot[1]:.4f} us, "
      f"smallest m = {hot_m.min():.3f}")
print(f"highest class field in film, interface layer excluded / rough breakdown {breakdown:.0f} MV/cm = "
      f"{fields.max()/breakdown:.2f}")
print("OK")
```

It prints:

```
random mixtures: largest m/n = 1.000000
random mixtures: smallest m/n = 0.00e+00
unequal exponents: largest m/n_max = 1.000000
n = 2, activation field = 24 MV/cm, tau_inf = 10 ps
class: w = 0.25, E = 1.7 MV/cm, tau = 13.5275 us, k = 0.005465 us^-2
class: w = 0.50, E = 2.0 MV/cm, tau = 1.6275 us, k = 0.377513 us^-2
class: w = 0.25, E = 2.3 MV/cm, tau = 0.3402 us, k = 8.638990 us^-2
t = 1 us: S = 0.59146, H = 0.52515
t = 1 us: mean k left = 0.22173 us^-2, var = 0.03903 us^-4
t = 1 us: variance integral = 0.30342, n - m = 1.15556
t =   0.1 us: switched = 0.02259, slope m = 1.9438
t =   0.3 us: switched = 0.15194, slope m = 1.5150
t =   1.0 us: switched = 0.40854, slope m = 0.8444
t =   3.0 us: switched = 0.74527, slope m = 0.3935
t =  10.0 us: switched = 0.85525, slope m = 0.5655
t =  30.0 us: switched = 0.99817, slope m = 1.5602
t = 100.0 us: switched = 1.00000, slope m = 1.9505
smallest slope = 0.1550 at t = 4.26 us
line fit, 21 points, 0.1 to 10 us: slope = 0.9240
t = 0.02 us: n - m = 0.002248, short-time law = 0.002248
t = 150 us: m = 1.97770, long-time law = 1.97770
Lorentzian log10 tau, half width = 0.5 decade
  t/tau_median = 1e-06: m = 0.0750
  t/tau_median = 1e-03: m = 0.1559
  t/tau_median = 1e+00: m = 0.6326
  early law at 1e-06: 0.0724
pulse end 20 us: unswitched = 0.0281
false saturation: slope passes n at 17.29 us
false saturation: slope at 18 us = 2.476
film 10 nm, side 10 um, eps_r 30, R = 50 ohm
capacitance = 2.656 pF, RC = 0.133 ns
clock lag of fastest class = 0.400 ns
slope at 20 ns: ideal step 1.9978, with charging 2.0387
switched charge = 40 uC/cm2
interface layer 0.3 nm, eps_r 30: field shift = 0.439 MV/cm
one region, half switched: opposing feedback m = 0.871
one region, half switched: aiding feedback m = 4.381
strip, 1 nucleus per width^2: m at half = 1.693
strip, 0.1 nucleus per width^2: m at half = 1.014
peak current = 28.9 uA, series drop = 1.45 mV
leakage 1e-03 A/cm2 (rough): 0.020 uC/cm2 in 20 us
peak heating (rough) = 0.039 K
85 C, barrier ~ 1/T: median tau = 0.2319 us, smallest m = 0.266
highest class field in film, interface layer excluded / rough breakdown 4 MV/cm = 0.57
OK
```
